# Curvy-steps density-matrix dynamics and its velocity Verlet form

## The result

Consider a closed-shell determinant with real orbitals, expanded in $n$ orthonormalized basis functions. Its one-spin density matrix $P$ satisfies

$$P=P^T=P^2,\qquad \operatorname{Tr}P=N_{\rm occ}.$$

Let $Q=1-P$, let $R$ be a nuclear coordinate with mass $M$ and velocity $V$, and let $G=\partial E/\partial P$ at fixed $R$, so that $dE=\operatorname{Tr}(G\,dP)$. Curvy-steps dynamics follows from

$$L=\tfrac12M\dot R^2+\tfrac{\mu}{4}\operatorname{Tr}\dot P^2-E(P,R),\tag{1}$$

where $\mu$ is a fictitious inertia. The density matrix moves by rotation,

$$\dot P=[\Omega,P],\qquad \dot\Omega=\frac2\mu[P,G],\qquad M\ddot R=-\left(\frac{\partial E}{\partial R}\right)_P,\tag{2}$$

with $\Omega$ antisymmetric and confined to the occupied-virtual blocks. A velocity Verlet step of length $h$ is

$$\begin{aligned}
\Omega_{1/2}&=\Omega_0+\frac h\mu[P_0,G_0],& V_{1/2}&=V_0-\frac{h}{2M}\frac{\partial E_0}{\partial R},\\
P_1&=e^{h\Omega_{1/2}}P_0e^{-h\Omega_{1/2}},& R_1&=R_0+hV_{1/2},\\
\Omega_1&=\Omega_{1/2}+\frac h\mu[P_1,G_1],& V_1&=V_{1/2}-\frac{h}{2M}\frac{\partial E_1}{\partial R}.
\end{aligned}\tag{3}$$

No multiplier appears. Since $U=e^{h\Omega_{1/2}}$ is orthogonal, $P_1^2=UP_0U^TUP_0U^T=UP_0^2U^T=P_1$, and the trace is unchanged. A linear update would instead give

$$(P+h\dot P)^2-(P+h\dot P)=h(P\dot P+\dot PP-\dot P)+h^2\dot P^2=h^2\dot P^2,$$

because differentiating $P^2=P$ makes the bracket vanish.

Rydberg atomic units are used: $\hbar=1$, $2m_e=1$, $e^2=2$. Energies are in Ry, lengths in bohr and times in $\hbar/\mathrm{Ry}$. Rotation angles are dimensionless, so $\mu$ has the unit $\hbar^2/\mathrm{Ry}$.

## First derivation: variation by rotations

**Allowed velocities.** Differentiating the constraint gives $\dot PP+P\dot P=\dot P$. Multiplying by $P$ on both sides gives $2P\dot PP=P\dot PP$, so $P\dot PP=0$. Multiplying by $Q$ on both sides gives $Q\dot PQ=0$. Thus $\dot P=Q\dot PP+P\dot PQ$. Define

$$\Omega=[\dot P,P]=Q\dot PP-P\dot PQ.\tag{4}$$

This matrix is antisymmetric. Since $\Omega P=Q\dot PP$ and $P\Omega=-P\dot PQ$, it reproduces $[\Omega,P]=\dot P$. It also obeys

$$\Omega P=Q\Omega,\qquad \Omega Q=P\Omega,\tag{5}$$

which state that $\Omega$ connects only occupied with virtual orbitals.

For occupied orbitals $i$ and virtual orbitals $a$, write $\Omega=\sum_{ai}\dot\theta_{ai}(|a\rangle\langle i|-|i\rangle\langle a|)$. Then $\dot P=\sum_{ai}\dot\theta_{ai}(|a\rangle\langle i|+|i\rangle\langle a|)$ and $\operatorname{Tr}\dot P^2=2\sum\dot\theta_{ai}^2$. The factor $\mu/4$ in (1) therefore gives each angle the kinetic energy $\mu\dot\theta_{ai}^2/2$.

**Stationary action.** An allowed variation is $\delta P=[\eta,P]$, with $\eta$ antisymmetric and zero at the end times. Integration by parts gives

$$\delta\int\frac\mu4\operatorname{Tr}\dot P^2\,dt=\int\frac\mu2\operatorname{Tr}(\dot P\,\delta\dot P)\,dt=-\int\frac\mu2\operatorname{Tr}(\ddot P\,\delta P)\,dt.$$

With $Y=\mu\ddot P/2+G$, stationarity requires

$$0=\int\operatorname{Tr}(Y[\eta,P])\,dt=\int\operatorname{Tr}(\eta[P,Y])\,dt.$$

The second form follows by cycling the trace. The commutator $[P,Y]$ is antisymmetric, and $\eta$ is an arbitrary antisymmetric matrix at each time, so $[P,Y]=0$. Hence $[\ddot P,P]=(2/\mu)[P,G]$. Differentiating (4) gives $\dot\Omega=[\ddot P,P]+[\dot P,\dot P]=[\ddot P,P]$, which proves the second equation of (2). Varying $R$ at fixed $P$ gives the third.

At an electronic stationary point $[P,G]=0$: the torque vanishes when the Fock matrix has no occupied-virtual block.

**Splitting the motion.** The Hamiltonian is a kinetic part plus $E(P,R)$, and each part alone can be solved in closed form.

- With $E$ alone, $P$ and $R$ stand still while $\Omega$ and $V$ change linearly in time. Over $h/2$ the change in $\Omega$ is $(h/2)(2/\mu)[P,G]=(h/\mu)[P,G]$.
- With the kinetic part alone, $\Omega$ and $V$ are constant. Then $\dot P=[\Omega,P]$ integrates to $P(t)=e^{t\Omega}P(0)e^{-t\Omega}$.

A half kick, a full drift and a half kick give (3). The generator needs no separate transport to the new orbitals. Because $\Omega_{1/2}$ commutes with $U$,

$$\Omega_{1/2}P_1+P_1\Omega_{1/2}=U(\Omega_{1/2}P_0+P_0\Omega_{1/2})U^T=U\Omega_{1/2}U^T=\Omega_{1/2},$$

so it is occupied-virtual with respect to $P_1$ as well. The added kick $[P_1,G_1]=P_1G_1Q_1-Q_1G_1P_1$ has the same property.

Each substep is a Hamiltonian flow, so their composition is symplectic. The inverse of the symmetric step is the same step with $-h$, which gives time reversibility. For its order, let $A$ and $B$ generate the drift and the kick. Then

$$e^{hB/2}e^{hA}e^{hB/2}=1+h(A+B)+\frac{h^2}{2}(A^2+AB+BA+B^2)+O(h^3).$$

This agrees with $e^{h(A+B)}$ through $h^2$. The error per step is $O(h^3)$, and over a fixed time it is $O(h^2)$.

## Second derivation: multipliers, then their elimination

Now let all elements of the symmetric matrix $P$ vary, and add $-\operatorname{Tr}[\Lambda(P^2-P)]$ to $L$, with $\Lambda$ symmetric. The Euler-Lagrange equation is

$$\frac\mu2\ddot P=-G-(\Lambda P+P\Lambda-\Lambda).\tag{6}$$

The constraint term has diagonal blocks $P\Lambda P$ and $-Q\Lambda Q$. Its mixed block is $P(\Lambda P+P\Lambda-\Lambda)Q=P\Lambda Q-P\Lambda Q=0$. The multipliers thus exert no force along the allowed directions, and

$$P\ddot PQ=-\frac2\mu PGQ,\qquad Q\ddot PP=-\frac2\mu QGP.$$

The diagonal blocks follow from the constraint. Differentiating $P=P^2$ twice gives $\ddot P=\ddot PP+2\dot P^2+P\ddot P$. Its occupied block is $P\ddot PP=-2P\dot P^2P$, and its virtual block is $Q\ddot PQ=2Q\dot P^2Q$. Since $P\dot P=\dot PQ$ and $Q\dot P=\dot PP$, the matrix $\dot P^2$ commutes with $P$. Collecting the blocks,

$$\ddot P=-\frac2\mu(PGQ+QGP)+2(Q-P)\dot P^2.\tag{7}$$

The last term is the centripetal acceleration that holds $P$ on the curved set of idempotent matrices. Comparing (6) and (7) gives the multipliers themselves,

$$P\Lambda P=-PGP+\mu P\dot P^2P,\qquad Q\Lambda Q=QGQ+\mu Q\dot P^2Q.$$

They need not be computed. Taking the commutator of (7) with $P$ removes the centripetal term and leaves

$$\dot\Omega=[\ddot P,P]=-\frac2\mu(QGP-PGQ)=\frac2\mu[P,G],$$

which is again (2).

To recover the step, first set $G=0$ in (7) and try $P(t)=e^{t\Omega}P(0)e^{-t\Omega}$ with constant $\Omega$. Two differentiations give

$$\ddot P=[\Omega,[\Omega,P]]=\Omega^2P-2\Omega P\Omega+P\Omega^2.$$

By (5), $\Omega P\Omega=Q\Omega^2$, and $\Omega^2$ commutes with $P$. Hence $\ddot P=2(P-Q)\Omega^2$. Also $\dot P=\Omega P-P\Omega=\Omega(P-Q)$. Since $(P-Q)\Omega=-\Omega(P-Q)$ and $(P-Q)^2=1$, it follows that $\dot P^2=-\Omega^2$. The trial motion therefore satisfies $\ddot P=2(Q-P)\dot P^2$, and the initial $P$ and $\dot P$ make it the unique solution. The exponential supplies the whole constraint force of the drift.

In the half kick, $P$ is fixed and $\dot P$ changes by $-(h/\mu)(PGQ+QGP)$. Equation (4) converts this into $\delta\Omega=[\delta\dot P,P]=(h/\mu)[P,G]$. Kick, drift and kick reproduce (3).

## What each derivation assumes

Both derivations need a differentiable energy, a fixed basis dimension, integer occupations and an idempotent starting matrix. With fractional occupations $P^2\ne P$, and rotations alone cannot change the occupation numbers.

The first derivation rests on the fact, shown by (4), that orthogonal rotations generate every allowed variation. It uses only energy changes along idempotent matrices, and only the occupied-virtual part of $G$ enters. Its Hamiltonian form gives symplecticity directly.

The second assumes that $E$ has been extended to symmetric matrices that are not idempotent. Different extensions change the diagonal blocks of $G$ and the multipliers, but not the motion. The constraints are redundant, since the mixed blocks of $\Lambda$ exert no force and remain undetermined. This route displays the constraint force, while symplecticity was shown here by the Hamiltonian splitting of the first.

With more than one angle, neither route permits a flat kinetic energy in angles measured from one permanent reference. Let $P=e^KP_0e^{-K}$ with $K$ occupied-virtual, and let $B(s)=e^{-sK}\partial_te^{sK}$. Then $dB/ds=e^{-sK}\dot Ke^{sK}$, and integration from 0 to 1 gives

$$B(1)=\dot K-\tfrac12[K,\dot K]+\tfrac16[K,[K,\dot K]]+\cdots.$$

The velocity is $\dot P=e^K[B(1),P_0]e^{-K}$, so only the occupied-virtual part of $B(1)$ contributes. The single commutator is block diagonal and drops out. With $\|A\|^2=\operatorname{Tr}A^TA$ and $\operatorname{Tr}(\dot K^T[K,[K,\dot K]])=-\|[K,\dot K]\|^2$,

$$\tfrac12\operatorname{Tr}\dot P^2=\tfrac12\|\dot K\|^2-\tfrac16\|[K,\dot K]\|^2+O(K^4).$$

The correction vanishes at $K=0$. Starting each rotation from the current $P$ retains the kinetic energy in (1).

## The nuclear force

The phrase "at fixed $P$" refers to the orthonormalized basis. Here this is the Löwdin basis: for atomic-orbital overlap $S(R)$, set $X=S^{-1/2}$ and $p=XPX$. Let $H$ be the one-electron matrix and $A[p]=2J[p]-K_x[p]$ the Coulomb and exchange matrices, all in Ry. In restricted Hartree-Fock theory (RHF), for a diatomic molecule,

$$E=2\operatorname{Tr}(Hp)+\operatorname{Tr}(pA[p])+\frac{2Z_1Z_2}{R}.$$

With $F=H+A[p]$, a change of $p$ gives $dE=2\operatorname{Tr}(F\,dp)$, hence $G=2XFX$. Denoting $R$ derivatives by primes, with $A'$ containing differentiated integrals only,

$$\left(\frac{\partial E}{\partial R}\right)_P=2\operatorname{Tr}(H'p)+\operatorname{Tr}(pA'[p])+2\operatorname{Tr}[F(X'PX+XPX')]-\frac{2Z_1Z_2}{R^2}.$$

The third term arises because the basis moves with the nuclei. To find $X'$, differentiate $(S^{1/2})^2=S$ in the eigenbasis of $S$, with eigenvalues $s_i$. This gives $(S^{1/2})'_{ij}=S'_{ij}/(\sqrt{s_i}+\sqrt{s_j})$. Then $X'=-X(S^{1/2})'X$ yields

$$X'_{ij}=-\frac{S'_{ij}}{\sqrt{s_is_j}(\sqrt{s_i}+\sqrt{s_j})}.$$

This force holds away from self-consistency, as the dynamics requires.

## Two limits: the time step and the inertia

**Stability.** Near an electronic minimum at fixed nuclei, $E\simeq E_0+\frac12\theta^T\mathcal K\theta$. A Hessian eigenvalue $k$ gives $\mu\ddot\theta=-k\theta$ and $\omega=\sqrt{k/\mu}$. For this mode, velocity Verlet gives

$$\theta_{m+1}-2\theta_m+\theta_{m-1}=-(h\omega)^2\theta_m.$$

Inserting $\theta_m=\lambda^m$ yields $\lambda+\lambda^{-1}=2-(h\omega)^2$. Oscillations stay bounded for $0<h\omega<2$; beyond 2 one root has $|\lambda|>1$. Reducing $\mu$ raises $\omega$ and shortens the permitted step as $\sqrt\mu$.

**Small inertia.** Suppose the electronic frequencies far exceed the nuclear one and the electrons start at the Born-Oppenheimer state $P_{\rm BO}(R)$ with the matching velocity $P'_{\rm BO}\dot R$, which is zero for nuclei released at rest. To leading order $P$ follows it, so $\dot P\simeq P'_{\rm BO}\dot R$ and

$$L_{\rm eff}=\tfrac12[M+\mu g(R)]\dot R^2-E_{\rm BO}(R),\qquad g=\tfrac12\operatorname{Tr}(P'_{\rm BO})^2.\tag{8}$$

The electrons add weight to the nuclei. Their lag $\zeta$ behind $P_{\rm BO}$ is driven by the inertial term and scales as $\mu/k$. The energy it stores, of order $k\zeta^2$, is $O(\mu^2)$. The kinetic cross term is also $O(\mu^2)$ after integration by parts. The first-order error is therefore the added mass. This counting fails when $k$ approaches zero and adiabatic separation is lost.

For release at rest from a given $R_0$, energy conservation in (8) gives the period

$$T=2\int_{R_{\min}}^{R_0}\sqrt{\frac{M+\mu g(R)}{2[E_{\rm BO}(R_0)-E_{\rm BO}(R)]}}\,dR.$$

Expanding the square root gives $\Delta T/T\simeq\mu\langle g\rangle/(2M)$, where $\langle g\rangle$ is the time average over the unperturbed vibration. The value of $g$ depends on the orthonormalization: an additional $R$-dependent rotation of the basis changes $\dot P$. The leading trajectory error depends on that choice, while its limit at $\mu\to0$ does not.

## Carbon monoxide

The example is the vibration of CO at the RHF/STO-3G level, without molecular rotation. It has 10 basis functions and 7 occupied orbitals, hence $7\times3=21$ angles. The reduced mass, from isotope-averaged atomic masses, is 6253 in units of $2m_e$ (6249 for $^{12}$C$^{16}$O). The bond is released at rest from 2.25 bohr, with self-consistent electrons and $\Omega=0$. Integrals computed at 15 Chebyshev points between 1.95 and 2.40 bohr are interpolated in $R$.

At the starting geometry, the orbital-rotation Hessian, from finite differences of $[P,G]$, has extreme eigenvalues 2.036 and 164.5 Ry. For $\mu=100\,\hbar^2/\mathrm{Ry}$,

$$\omega_{\min}=\sqrt{2.036/100}=0.143,\qquad \omega_{\max}=\sqrt{164.5/100}=1.283\ \mathrm{Ry}/\hbar.$$

The linear stability limit at this geometry is $2/1.283=1.56\,\hbar/\mathrm{Ry}$; at the inner turning point, 2.087 bohr, the largest eigenvalue is 166.0 Ry and the limit is $1.55\,\hbar/\mathrm{Ry}$. By symmetry the bond stretch does not drive the 2.036 Ry mode; the lowest mode it drives has $k=5.06$ Ry at the starting geometry. The trajectories use $h=0.2\,\hbar/\mathrm{Ry}$ and last $450\,\hbar/\mathrm{Ry}$.

A separate short run shows the order of the method. Its initial angular rates are random, with standard deviation $0.01\,\mathrm{Ry}/\hbar$. The reference solution integrates (7) with a high-order Runge-Kutta method. After $10\,\hbar/\mathrm{Ry}$, the Frobenius norm of the error in $P$ is $1.072\times10^{-4}$ for $h=0.1$ and $2.675\times10^{-5}$ for $h=0.05\,\hbar/\mathrm{Ry}$. Their ratio is 4.01, as expected for second order.

For the vibration, a Born-Oppenheimer trajectory on the interpolated self-consistent energy has a period of $281.067\,\hbar/\mathrm{Ry}$, or 13.597 fs. The table gives the curvy-steps period $T$, taken as the time of the first return to the outer turning point, the period $T_{\rm eff}$ from (8), and the largest difference in $R$ from the Born-Oppenheimer trajectory.

| $\mu$ ($\hbar^2$/Ry) | $T$ ($\hbar$/Ry) | $T_{\rm eff}$ ($\hbar$/Ry) | max. difference (bohr) |
|---|---|---|---|
| 100 | 281.484 | 281.481 | $9.61\times10^{-4}$ |
| 50 | 281.276 | 281.274 | $4.79\times10^{-4}$ |
| 25 | 281.171 | 281.171 | $2.39\times10^{-4}$ |

Halving $\mu$ halves the difference to within 0.3%. At $\mu=100\,\hbar^2/\mathrm{Ry}$ the period is longer by $0.417\,\hbar/\mathrm{Ry}$, or 0.148% of the Born-Oppenheimer period. The starting value $g=0.1746\ \mathrm{bohr}^{-2}$ gives the estimate

$$\Delta T\simeq281.07\times\frac{100\times0.1746}{2\times6253}=0.392\ \hbar/\mathrm{Ry}.$$

The full effective-mass path gives 0.413 because $g$ varies along the bond. The largest difference in $R$ between that path and the curvy-steps trajectory is $5.2\times10^{-6}$ bohr, about 190 times smaller than the difference from the Born-Oppenheimer path.

At $\mu=25\,\hbar^2/\mathrm{Ry}$ the curvy-steps period is slightly shorter than $T_{\rm eff}$, by about $2\times10^{-4}\,\hbar/\mathrm{Ry}$. The time step has an effect of this size. For a harmonic mode, $\lambda=e^{i\phi}$ gives $2\sin(\phi/2)=h\omega$, so $\phi\simeq h\omega[1+(h\omega)^2/24]$. With $\omega=2\pi/281.07$, this one-mode estimate shortens the period by $2.3\times10^{-4}\,\hbar/\mathrm{Ry}$. Velocity Verlet for the nuclei alone, on the Born-Oppenheimer curve, gives $2.4\times10^{-4}\,\hbar/\mathrm{Ry}$, so anharmonicity changes the estimate little. With moving electrons the effect depends on $\mu$ ($2.4\times10^{-4}\,\hbar/\mathrm{Ry}$ at $\mu=50\,\hbar^2/\mathrm{Ry}$) and is somewhat larger at $\mu=25\,\hbar^2/\mathrm{Ry}$: the period is $281.1707$ at $h=0.2$, $281.1709$ at $h=0.1$ and $281.1710\,\hbar/\mathrm{Ry}$ as $h\to0$, so the step $h=0.2$ shortens it by about $3\times10^{-4}\,\hbar/\mathrm{Ry}$. Without the step error, $T$ exceeds $T_{\rm eff}$ by about $1\times10^{-4}\,\hbar/\mathrm{Ry}$: at this $\mu$ the negative sign at $h=0.2$ comes from the time step. The remainder $T-T_{\rm eff}$ is not a smooth $\mu^2$ correction. The electrons start with zero lag although the driven lag is not zero, so they also oscillate freely and the motion is not strictly periodic. As $h\to0$ the remainder is $-3.0\times10^{-4}$, $+2.4\times10^{-3}$, $+5.9\times10^{-3}$ and $+3.8\times10^{-3}\,\hbar/\mathrm{Ry}$ at $\mu=20$, 50, 70 and $100\,\hbar^2/\mathrm{Ry}$, and at $\mu=100\,\hbar^2/\mathrm{Ry}$ it is $-1.3\times10^{-3}\,\hbar/\mathrm{Ry}$ for the second cycle.

Along the $\mu=100\,\hbar^2/\mathrm{Ry}$ trajectory, the largest element of $P^2-P$ is $1.6\times10^{-13}$, a rounding error. The total extended energy departs from its initial value by at most $5.0\times10^{-8}$ Ry, while the fictitious kinetic energy reaches $3.4\times10^{-5}$ Ry. These figures measure the propagation within this model. The level of theory omits electron correlation and uses a minimal basis, and the nuclei move classically, so the period is not a prediction of the measured vibration. The values also change with the basis. For the same release point, the 6-31G and cc-pVDZ bases give Born-Oppenheimer periods of 303.9 and $287.1\,\hbar/\mathrm{Ry}$, starting values $g=0.317$ and $0.352\ \mathrm{bohr}^{-2}$, and largest Hessian eigenvalues of 174.9 and 188.7 Ry. The lengthening of the period from (8) at $\mu=100\,\hbar^2/\mathrm{Ry}$ about doubles, to 0.81 and $0.89\,\hbar/\mathrm{Ry}$.
